# Barrett's Permittivity Formula and the Quantum Suppression of Ferroelectric Order: test program

```python
"""Barrett permittivity from mean-field coupled quantum anharmonic oscillators.

Result under test (first order in g; atomic units, k_B kept):
  eps = C / [(T1/2) coth(T1/(2T)) - T0],   no order at T = 0 if T1 > 2 T0,
  k_B T1 = sqrt(k/M),  k_B T0 = k (J-k)/(3 g),  C = 4 pi q^2 k/(3 g k_B v).
Site energy: p^2/(2M) + k x^2/2 + g x^4/4 - F x, mean-field force F = J<x> + qE.
M mass, k stiffness, g quartic constant, J summed coupling, q charge, v cell volume.
The tests use k = hbar = k_B = 1; the exact site is diagonalized in a number basis.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, curve_fit

SIZE = 110
BIG = SIZE + 8
lower = np.diag(np.sqrt(np.arange(1, BIG)), 1)
x_big = (lower + lower.T) / np.sqrt(2)
x3_big = x_big @ x_big @ x_big
X1 = x_big[:SIZE, :SIZE]
X3 = x3_big[:SIZE, :SIZE]
X4 = (x3_big @ x_big)[:SIZE, :SIZE]
NUMBER = np.diag(np.arange(SIZE) + 0.5)


def site_means(force, temp, g, mass=1.0):
    """Exact thermal <x> and <x^3> of one site with k = 1."""
    scale = mass ** -0.25
    ham = NUMBER / np.sqrt(mass) + g * scale**4 * X4 / 4 - force * scale * X1
    energy, vec = np.linalg.eigh(ham)
    weight = np.exp(-(energy - energy[0]) / temp)
    weight /= weight.sum()
    mean1 = np.sum(vec * (X1 @ vec), axis=0) @ weight
    mean3 = np.sum(vec * (X3 @ vec), axis=0) @ weight
    return scale * mean1, scale**3 * mean3


def site_stiffness(temp, g, mass=1.0):
    """Inverse static response F/<x> in a small force."""
    step = 1e-3
    return step / site_means(step, temp, g, mass)[0]


def classical_stiffness(temp, g):
    x = np.sqrt(temp) * np.linspace(-12, 12, 4001)
    w = np.exp(-(x**2 / 2 + g * x**4 / 4) / temp)
    return temp * w.sum() / (w * x**2).sum()


def quantum_temp(temp, t1):
    """(T1/2) coth(T1/(2T)), the quantum replacement of T."""
    return t1 / 2 / np.tanh(t1 / (2 * temp))


# Exact force balance k<x> + g<x^3> = F, at strong anharmonicity
m1, m3 = site_means(0.7, 0.8, 0.5)
assert abs(m1 + 0.5 * m3 - 0.7) < 1e-8

# Third moment of the displaced harmonic thermal state
m1, m3 = site_means(0.7, 0.8, 0.0)
assert abs(m3 - (0.7**3 + 3 * 0.7 * quantum_temp(0.8, 1.0))) < 1e-8

# The error of k + 3 g sigma^2 must be second order: halving g divides it by 4
ratios = []
for temp in (0.1, 0.5, 2.0):
    err = [site_stiffness(temp, g) - 1 - 3 * g * quantum_temp(temp, 1.0)
           for g in (0.002, 0.001)]
    ratios.append(err[0] / err[1])
    assert abs(ratios[-1] - 4) < 0.2  # remaining deviation is third order in g

# Self-consistent permittivity of the mean-field lattice against Barrett's form
G = 2e-4
COLD = 0.01


def coupling(t0):
    return 1 + 3 * G * t0


charge, volume = 1.7, 30.0
curie = 4 * np.pi * charge**2 / (3 * G * volume)
worst = 0.0
for temp in (COLD, 0.2, 0.5, 2.0):
    denom = quantum_temp(temp, 1.0) - 0.4
    field = 3 * G * denom * 0.01 / charge  # gives <x> near 0.01
    disp = brentq(lambda x: x - site_means(coupling(0.4) * x + charge * field,
                                           temp, G)[0], 0, 0.1, xtol=1e-13)
    eps_exact = 4 * np.pi * charge * disp / (volume * field)
    worst = max(worst, abs(eps_exact / (curie / denom) - 1))
assert worst < 0.01  # relative corrections are of order g

# Zero temperature: no ordered solution for T1 > 2 T0, one for T1 < 2 T0
for x in np.linspace(0.05, 6, 60):
    assert x - site_means(coupling(0.4) * x, COLD, G)[0] > 0
x_order = brentq(lambda x: x - site_means(coupling(0.6) * x, COLD, G)[0],
                 0.2, 1.5, xtol=1e-12)
assert abs(x_order / np.sqrt(3 * (0.6 - 0.5)) - 1) < 0.01

# Ordering temperature when T1 < 2 T0
tc_exact = brentq(lambda t: site_stiffness(t, G) - coupling(0.8), 0.3, 1.5)
tc_formula = 1 / np.log((1.6 + 1) / (1.6 - 1))
assert abs(tc_exact / tc_formula - 1) < 0.01

# Zero-point motion is the cause: the mean-field lattice orders if its sites
# are heavier, and also if they are classical and cold enough
mass_exact = brentq(lambda m: site_stiffness(COLD, G, m) - coupling(0.4), 1, 3)
mass_formula = (1 / 0.8) ** 2
assert abs(mass_exact / mass_formula - 1) < 0.01
t_classical = brentq(lambda t: classical_stiffness(t, G) - coupling(0.4), 0.1, 1)
assert abs(t_classical / 0.4 - 1) < 0.01


# Field that halves the differential permittivity at zero temperature
def drive(x):
    force = brentq(lambda f: site_means(f, COLD, G)[0] - x, 0, 2, xtol=1e-14)
    return force - coupling(0.4) * x


bracket = 3 * G * (0.5 - 0.4)
x_half = np.sqrt(bracket / (3 * G))
assert abs(drive(x_half) / (4 * bracket * x_half / 3) - 1) < 0.01
slope = (drive(x_half + 0.02) - drive(x_half - 0.02)) / 0.04
assert abs(slope / (2 * bracket) - 1) < 0.01

print("TESTS IN UNITS k = hbar = k_B = M = 1")
print("error ratio on halving g, T=0.1,0.5,2:", *[f"{r:.3f}" for r in ratios])
print(f"quartic constant g in the lattice tests: {G:.1e}")
print(f"largest permittivity deviation, T0=0.4: {100 * worst:.3f} %")
print(f"ordered <x> at T=0, T0=0.6: exact {x_order:.4f},"
      f" formula {np.sqrt(0.3):.4f}")
print(f"Tc for T0=0.8: exact {tc_exact:.4f}, formula {tc_formula:.4f}")
print(f"critical mass, T0=0.4: exact {mass_exact:.4f},"
      f" formula {mass_formula:.4f}")
print(f"classical ordering temperature, T0=0.4: {t_classical:.4f}")

# Worked example: rough constants in the regime of strontium titanate
T1, T0, C = 80.0, 36.0, 8.0e4          # K
edge_nm, mass_u, mode_charge = 0.39, 24.0, 8.0
kb = sc.k / sc.e                        # eV/K
cell = (10 * edge_nm) ** 3              # cubic angstrom
omega = sc.k * T1 / sc.hbar             # rad/s
k_site = mass_u * sc.atomic_mass * omega**2 / sc.e * 1e-20     # eV/A^2
polar = mode_charge**2 * sc.e / sc.epsilon_0 * 1e10 / cell     # eV/A^2
g_site = polar * k_site / (3 * kb * C)                         # eV/A^4
theta = k_site**2 / (3 * g_site * kb)                          # K
j_site = k_site * (1 + T0 / theta)                             # eV/A^2

# Unit check: the Curie constant again, from the atomic-unit expression
hartree = sc.value("Hartree energy in eV")
bohr = sc.value("Bohr radius") * 1e10
c_atomic = (4 * np.pi * mode_charge**2 * (k_site * bohr**2 / hartree)
            / (3 * (g_site * bohr**4 / hartree) * (kb / hartree)
               * (cell / bohr**3)))
assert abs(c_atomic / C - 1) < 1e-6

print("EXAMPLE, ROUGH STRONTIUM TITANATE REGIME")
print(f"T1 = {T1:.0f} K, T0 = {T0:.0f} K, C = {C:.0f} K")
print(f"cell edge {edge_nm:.2f} nm, mode mass {mass_u:.0f} u,"
      f" mode charge {mode_charge:.0f} e")
print(f"T1/2 = {T1 / 2:.1f} K, margin T1/2 - T0 = {T1 / 2 - T0:.1f} K")
print(f"lattice permittivity at 0 K: {C / (T1 / 2 - T0):.0f}")
for temp in (10, 20, 50, 100, 300):
    q_temp = quantum_temp(temp, T1)
    text = f"T = {temp} K: quantum temperature {q_temp:.2f} K,"
    text += f" permittivity {C / (q_temp - T0):.0f}"
    if temp > T0:
        text += f", Curie-Weiss {C / (temp - T0):.0f}"
    print(text)
print(f"first-order critical mass ratio (T1/2T0)^2, unreliable at this g: {(T1 / (2 * T0))**2:.3f}")

a_site = 3 * g_site * kb / k_site * (T1 / 2 - T0)              # eV/A^2
x_site = np.sqrt(a_site / (3 * g_site))                        # A
e_half = 4 * a_site * x_site / (3 * mode_charge) * 1e5         # kV/cm
p_half = mode_charge * x_site / cell * sc.e * 1e22             # uC/cm^2
print(f"field halving the 0 K permittivity: {e_half:.2f} kV/cm")
print(f"polarization at that field: {p_half:.2f} uC/cm2")

print("IMPLIED SITE CONSTANTS")
print(f"oscillator quantum: {1000 * kb * T1:.3f} meV")
print(f"k = {k_site:.4f} eV/A^2, J = {j_site:.4f} eV/A^2")
print(f"g = {g_site:.3f} eV/A^4")
print(f"harmonic zero-point rms: {np.sqrt(kb * T1 / (2 * k_site)):.4f} A")
print(f"anharmonic scale Theta = k^2/(3 g k_B): {theta:.1f} K")

# Neglected effect 1: site anharmonicity beyond first order, same k, g and M
gamma = T1 / (3 * theta)


def exact_quantum_temp(temp):
    return theta * (site_stiffness(temp / T1, gamma) - 1)


s_class = theta * (classical_stiffness(300 / T1, gamma) - 1)
assert abs(exact_quantum_temp(300.0) / s_class - 1) < 0.05  # near-classical

print("NEGLECTED: HIGHER-ORDER SITE ANHARMONICITY")
for temp in (1.0, 50.0, 100.0, 300.0):
    first = quantum_temp(temp, T1)
    print(f"T = {temp:.0f} K: 3 g sigma^2/k = {first / theta:.3f}, quantum"
          f" temp. {first:.1f} K, exact {exact_quantum_temp(temp):.1f} K")
print("exact-site denominator at 1 K, same J:"
      f" {exact_quantum_temp(1.0) - T0:.2f} K")

# How well Barrett's form, with free constants, follows the exact site
temps = np.arange(4.0, 101.0, 8.0)
exact = np.array([exact_quantum_temp(t) for t in temps])


def free_form(temp, amplitude, t1, shift):
    return amplitude * quantum_temp(temp, t1) + shift


best, _ = curve_fit(free_form, temps, exact, p0=(0.6, 95.0, 5.0))
misfit = np.max(np.abs(free_form(temps, *best) - exact))
print(f"free Barrett fit {temps[0]:.0f}-{temps[-1]:.0f} K:"
      f" T1 = {best[1]:.1f} K, amplitude {best[0]:.3f}")
print(f"fit shift {best[2]:.2f} K, largest misfit {misfit:.3f} K")

# Neglected effect 2: intersite correlations, nearest-neighbour cubic coupling
angle = (np.arange(32) + 0.5) * np.pi / 32
cosine = np.cos(angle)
structure = (cosine[:, None, None] + cosine[None, :, None]
             + cosine[None, None, :]) / 3
print("NEGLECTED: INTERSITE CORRELATIONS (NEAREST-NEIGHBOUR COUPLING)")
for temp in (1.0, 100.0):
    stiff = 1 + quantum_temp(temp, T1) / theta
    freq = T1 * np.sqrt(stiff - (1 + T0 / theta) * structure)
    lattice = np.mean(1 / (freq * np.tanh(freq / (2 * temp))))
    f_site = T1 * np.sqrt(stiff)
    alone = 1 / (f_site * np.tanh(f_site / (2 * temp)))
    print(f"T = {temp:.0f} K: mean-square displacement raised by"
          f" {100 * (lattice / alone - 1):.1f} %")

print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS IN UNITS k = hbar = k_B = M = 1
error ratio on halving g, T=0.1,0.5,2: 3.989 3.976 3.911
quartic constant g in the lattice tests: 2.0e-04
largest permittivity deviation, T0=0.4: 0.244 %
ordered <x> at T=0, T0=0.6: exact 0.5481, formula 0.5477
Tc for T0=0.8: exact 0.6826, formula 0.6820
critical mass, T0=0.4: exact 1.5620, formula 1.5625
classical ordering temperature, T0=0.4: 0.4002
EXAMPLE, ROUGH STRONTIUM TITANATE REGIME
T1 = 80 K, T0 = 36 K, C = 80000 K
cell edge 0.39 nm, mode mass 24 u, mode charge 8 e
T1/2 = 40.0 K, margin T1/2 - T0 = 4.0 K
lattice permittivity at 0 K: 20000
T = 10 K: quantum temperature 40.03 K, permittivity 19867
T = 20 K: quantum temperature 41.49 K, permittivity 14565
T = 50 K: quantum temperature 60.24 K, permittivity 3301, Curie-Weiss 5714
T = 100 K: quantum temperature 105.28 K, permittivity 1155, Curie-Weiss 1250
T = 300 K: quantum temperature 301.78 K, permittivity 301, Curie-Weiss 303
first-order critical mass ratio (T1/2T0)^2, unreliable at this g: 1.235
field halving the 0 K permittivity: 5.78 kV/cm
polarization at that field: 7.68 uC/cm2
IMPLIED SITE CONSTANTS
oscillator quantum: 6.894 meV
k = 0.2729 eV/A^2, J = 0.3607 eV/A^2
g = 2.576 eV/A^4
harmonic zero-point rms: 0.1124 A
anharmonic scale Theta = k^2/(3 g k_B): 111.8 K
NEGLECTED: HIGHER-ORDER SITE ANHARMONICITY
T = 1 K: 3 g sigma^2/k = 0.358, quantum temp. 40.0 K, exact 33.6 K
T = 50 K: 3 g sigma^2/k = 0.539, quantum temp. 60.2 K, exact 42.5 K
T = 100 K: 3 g sigma^2/k = 0.942, quantum temp. 105.3 K, exact 61.0 K
T = 300 K: 3 g sigma^2/k = 2.699, quantum temp. 301.8 K, exact 119.8 K
exact-site denominator at 1 K, same J: -2.42 K
free Barrett fit 4-100 K: T1 = 73.5 K, amplitude 0.412
fit shift 18.28 K, largest misfit 0.291 K
NEGLECTED: INTERSITE CORRELATIONS (NEAREST-NEIGHBOUR COUPLING)
T = 1 K: mean-square displacement raised by 9.8 %
T = 100 K: mean-square displacement raised by 8.9 %
ALL CHECKS PASSED
```
